# Quantum Dipole Fluctuations in the Classical Permittivity Formula: test program

```python
# Result under test: for a harmonic transverse mode of angular frequency w,
# quantum equal-time dipole fluctuations put into the classical formula
# chi = <M^2>/(eps0 V kT) give R*chi_true, R = y*coth(y), y = hbar*w/(2kT).
# chi_true = (Z e)^2/(eps0 * cell volume * mass * w^2).
# Reduced units: q = Q/length, length = sqrt(hbar/(mass*w)), energies in
# hbar*w, t = kT/(hbar*w), f = force*length/(hbar*w), lam = quartic strength.
# Matrix tests use hbar = mass = 1 with energies and frequencies in cm^-1.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

wavenumber = 400.0
temperature = 300.0
Z = 5.0
mass_u = 25.0
cell_A3 = 50.0
eps_inf = 3.0
film_nm = 5.0
k_sio2 = 3.9
field_MVcm = 5.0
lam = 0.01
damping = 100.0


def thermal_wavenumber(T):
    return sc.k * T / (sc.h * sc.c * 100.0)


def factor(nu, T):
    y = nu / (2.0 * thermal_wavenumber(T))
    return y / np.tanh(y)


# Number-state matrices; powers are formed in a larger basis, then cut.
size, big = 80, 90
ladder = np.diag(np.sqrt(np.arange(1, big)), 1)
q_big = (ladder + ladder.T) / np.sqrt(2.0)
q1 = q_big[:size, :size]
q2 = (q_big @ q_big)[:size, :size]
q4 = np.linalg.matrix_power(q_big, 4)[:size, :size]


def levels(quartic, f):
    H = np.diag(np.arange(size) + 0.5) + quartic * q4 - f * q1
    return np.linalg.eigh(H)


def averages(quartic, f, t):
    e, v = levels(quartic, f)
    p = np.exp(-(e - e[0]) / t)
    p /= p.sum()
    mean = p @ np.diag(v.T @ q1 @ v)
    square = p @ np.diag(v.T @ q2 @ v)
    return mean, square


def static_response(quartic, t, step=1e-3):
    up = averages(quartic, step, t)[0]
    down = averages(quartic, -step, t)[0]
    return (up - down) / (2.0 * step)


def correlation(quartic, t, tau):
    e, v = levels(quartic, 0.0)
    e = e - e[0]
    weight = np.exp(-(1.0 / t - tau) * e[:, None] - tau * e[None, :])
    return np.sum(weight * (v.T @ q1 @ v) ** 2) / np.exp(-e / t).sum()


def imaginary_time_integral(quartic, t):
    x, w = np.polynomial.legendre.leggauss(40)
    beta = 1.0 / t
    vals = [correlation(quartic, t, 0.5 * beta * (1 + s)) for s in x]
    return 0.5 * beta * np.dot(w, vals)


def classical_averages(quartic, f, t):
    x = np.linspace(-9.0, 9.0, 6001)
    p = np.exp(-(x**2 / 2 + quartic * x**4 - f * x) / t)
    return np.sum(x * p) / p.sum(), np.sum(x**2 * p) / p.sum()


def matsubara_covariance(D, kT, gamma=0.0, terms=20000):
    # Equal-time covariance as a sum over thermal frequencies, with tail.
    eye = np.eye(len(D))
    first = 2 * np.pi * kT
    nu = first * np.arange(1, terms + 1)
    stack = D[None] + (nu**2 + gamma * nu)[:, None, None] * eye
    total = np.linalg.inv(D) + 2 * np.linalg.inv(stack).sum(axis=0)
    return kT * (total + 2 * eye / (first**2 * (terms + 0.5)))


kT_cm = thermal_wavenumber(temperature)
t = kT_cm / wavenumber
y = 1.0 / (2.0 * t)
R = factor(wavenumber, temperature)

# Harmonic oscillator: response, variance and correlation from the levels.
chi_h = static_response(0.0, t)
var_h = averages(0.0, 0.0, t)[1]
assert abs(chi_h - 1.0) < 1e-8
assert abs(static_response(0.0, 3 * t) - 1.0) < 1e-8
assert abs(var_h / t / chi_h - R) < 1e-8
assert abs(100 * (R - 1) - 29.0) < 0.5
for part in (0.0, 0.2, 0.5, 0.9):
    formula = np.cosh(y * (1 - 2 * part)) / (2 * np.sinh(y))
    assert abs(correlation(0.0, t, part / t) - formula) < 1e-9
assert abs(imaginary_time_integral(0.0, t) - chi_h) < 1e-8
mid_ratio = correlation(0.0, t, 0.5 / t) / var_h

# Hot and cold limits, from the level populations.
t_hot = thermal_wavenumber(1000.0) / wavenumber
t_cold = thermal_wavenumber(77.0) / wavenumber
hot = averages(0.0, 0.0, t_hot)[1] / t_hot
cold = averages(0.0, 0.0, t_cold)[1] / t_cold
assert abs(hot - (1 + 1 / (12 * t_hot**2))) < 5e-4
assert abs(cold * 2 * t_cold - 1) < 2e-3

# Classical formula for a classical particle, harmonic and quartic.
for g in (0.0, lam):
    slope = (classical_averages(g, 1e-3, t)[0]
             - classical_averages(g, -1e-3, t)[0]) / 2e-3
    assert abs(slope - classical_averages(g, 0.0, t)[1] / t) < 1e-6
assert abs(classical_averages(0.0, 0.0, t)[1] / t - 1.0) < 1e-8

# Ring of coupled cells: the total dipole sees only the uniform mode.
cells = 6
eye = np.eye(cells)
laplacian = 2 * eye - np.roll(eye, 1, axis=0) - np.roll(eye, -1, axis=0)
ring = wavenumber**2 * eye + 200.0**2 * laplacian
cov = matsubara_covariance(ring, kT_cm)
uniform = cov.sum() / cells
assert abs(uniform * wavenumber**2 / kT_cm - R) < 1e-7
cell_ratio = cov[0, 0] / uniform
assert cell_ratio < 0.98

# Two mixed modes with equal shares of the static susceptibility.
nu_a, nu_b = 300.0, 500.0
c, s = np.cos(0.5), np.sin(0.5)
turn = np.array([[c, -s], [s, c]])
D2 = turn @ np.diag([nu_a**2, nu_b**2]) @ turn.T
charge = turn @ np.array([nu_a, nu_b])
true2 = charge @ np.linalg.solve(D2, charge)
R_two = charge @ matsubara_covariance(D2, kT_cm) @ charge / kT_cm / true2
R_a, R_b = factor(nu_a, temperature), factor(nu_b, temperature)
assert abs(R_two - 0.5 * (R_a + R_b)) < 1e-7

# Ohmic damping: thermal-frequency sum against fluctuation-dissipation.
one = np.array([[wavenumber**2]])
var_damped = matsubara_covariance(one, kT_cm, damping)[0, 0]


def spectrum(w):
    loss = damping * w / ((wavenumber**2 - w**2)**2 + (damping * w)**2)
    return loss / np.tanh(w / (2 * kT_cm)) / np.pi


integral = (quad(spectrum, 0, 2000, points=[wavenumber], limit=200)[0]
            + quad(spectrum, 2000, np.inf, epsabs=1e-13)[0])
assert abs(integral / var_damped - 1) < 1e-5
R_damped = var_damped * wavenumber**2 / kT_cm
assert 1 < R_damped < R

# Quartic cells: true quantum response, error factor, classical nuclei.
chi_q = static_response(lam, t)
assert abs(imaginary_time_integral(lam, t) - chi_q) < 1e-6
R_quartic = averages(lam, 0.0, t)[1] / t / chi_q
assert R_quartic > 1
chi_c = classical_averages(lam, 0.0, t)[1] / t
e_quartic = levels(lam, 0.0)[0]
shift_cm = (e_quartic[1] - e_quartic[0] - 1) * wavenumber

# Worked example in SI units.
omega = 2 * np.pi * sc.c * 100 * wavenumber
mass = mass_u * sc.atomic_mass
volume = cell_A3 * 1e-30
length = np.sqrt(sc.hbar / (mass * omega))
chi_true = (Z * sc.e)**2 / (sc.epsilon_0 * volume * mass * omega**2)
gate_field = field_MVcm * 1e8
f_gate = Z * sc.e * gate_field * length / (sc.hbar * omega)
q_gate = averages(0.0, f_gate, t)[0]
chi_field = Z * sc.e * length * q_gate / (sc.epsilon_0 * volume * gate_field)
assert abs(chi_field / chi_true - 1) < 1e-8
variance = var_h * length**2
chi_wrong = ((Z * sc.e)**2 * variance
             / (sc.epsilon_0 * volume * sc.k * temperature))
assert abs(chi_wrong / chi_true - R) < 1e-7
rms_classical = np.sqrt(sc.k * temperature / (mass * omega**2))
eps_true, eps_wrong = eps_inf + chi_true, eps_inf + chi_wrong
eot_true = film_nm * k_sio2 / eps_true
eot_wrong = film_nm * k_sio2 / eps_wrong
nonlinear = averages(lam, f_gate, t)[0] / f_gate / chi_q - 1
T_five = brentq(lambda T: factor(wavenumber, T) - 1.05, 300, 3000)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Mode wavenumber", wavenumber, "cm^-1", 0)
show("Temperature", temperature, "K", 0)
show("Mode charge Z", Z, "e", 1)
show("Reduced mass", mass_u, "u", 1)
show("Cell volume", cell_A3, "A^3", 1)
show("Electronic permittivity", eps_inf, "", 1)
show("Film thickness", film_nm, "nm", 1)
show("SiO2 permittivity used for EOT", k_sio2, "", 1)
show("Phonon energy", sc.hbar * omega / sc.e * 1e3, "meV", 2)
show("Thermal energy kT", sc.k * temperature / sc.e * 1e3, "meV", 2)
show("y = hbar*omega/(2kT)", y)
show("coth(y)", 1 / np.tanh(y))
show("Error factor R", R)
show("Overestimate of susceptibility", 100 * (R - 1), "percent", 1)
show("Leading estimate 1+y^2/3", 1 + y**2 / 3)
show("Correlation at mid imaginary time / equal time", mid_ratio)
show("Quantum rms displacement", np.sqrt(variance) * 1e12, "pm", 3)
show("Classical rms displacement", rms_classical * 1e12, "pm", 3)
show("True lattice susceptibility", chi_true, "", 3)
show("Overestimated lattice susceptibility", chi_wrong, "", 3)
show("True static permittivity", eps_true, "", 3)
show("Overestimated static permittivity", eps_wrong, "", 3)
show("Permittivity error", 100 * (eps_wrong / eps_true - 1), "percent", 1)
show("True EOT", eot_true, "nm", 3)
show("EOT from overestimated permittivity", eot_wrong, "nm", 3)
show("R at 77 K", cold)
show("R at 400 K", factor(wavenumber, 400.0))
show("R at 1000 K", hot)
show("Temperature where overestimate is 5 percent", T_five, "K", 0)
show("Ring: single-cell / uniform-mode variance", cell_ratio)
show("R of 300 cm^-1 mode at 300 K", R_a)
show("R of 500 cm^-1 mode at 300 K", R_b)
show("R of the two modes with equal shares", R_two)
show("Damping rate", damping, "cm^-1", 0)
show("R with damping", R_damped)
show("Quartic strength lam", lam, "hbar*omega", 3)
show("Quartic shift of first transition", shift_cm, "cm^-1", 1)
show("Quartic: true susceptibility / harmonic", chi_q)
show("Quartic: error factor R", R_quartic)
show("Quartic: classical-nuclei susceptibility error",
     100 * (chi_c / chi_q - 1), "percent", 2)
show("Gate field", field_MVcm, "MV/cm", 1)
show("Harmonic displacement at gate field", q_gate * length * 1e12, "pm", 3)
show("Quartic: change of <Q>/E at gate field", 100 * nonlinear, "percent", 2)
print("tests ok")
```

It prints:

```
Mode wavenumber: 400 cm^-1
Temperature: 300 K
Mode charge Z: 5.0 e
Reduced mass: 25.0 u
Cell volume: 50.0 A^3
Electronic permittivity: 3.0
Film thickness: 5.0 nm
SiO2 permittivity used for EOT: 3.9
Phonon energy: 49.59 meV
Thermal energy kT: 25.85 meV
y = hbar*omega/(2kT): 0.9592
coth(y): 1.3442
Error factor R: 1.2894
Overestimate of susceptibility: 28.9 percent
Leading estimate 1+y^2/3: 1.3067
Correlation at mid imaginary time / equal time: 0.6683
Quantum rms displacement: 4.760 pm
Classical rms displacement: 4.192 pm
True lattice susceptibility: 6.151
Overestimated lattice susceptibility: 7.931
True static permittivity: 9.151
Overestimated static permittivity: 10.931
Permittivity error: 19.5 percent
True EOT: 2.131 nm
EOT from overestimated permittivity: 1.784 nm
R at 77 K: 3.7413
R at 400 K: 1.1668
R at 1000 K: 1.0274
Temperature where overestimate is 5 percent: 739 K
Ring: single-cell / uniform-mode variance: 0.7670
R of 300 cm^-1 mode at 300 K: 1.1668
R of 500 cm^-1 mode at 300 K: 1.4388
R of the two modes with equal shares: 1.3028
Damping rate: 100 cm^-1
R with damping: 1.2755
Quartic strength lam: 0.010 hbar*omega
Quartic shift of first transition: 11.4 cm^-1
Quartic: true susceptibility / harmonic: 0.9308
Quartic: error factor R: 1.3096
Quartic: classical-nuclei susceptibility error: 1.61 percent
Gate field: 5.0 MV/cm
Harmonic displacement at gate field: 1.700 pm
Quartic: change of <Q>/E at gate field: -0.24 percent
tests ok
```
